# Van der Waals reference plane of a metal surface

**Problem.** A molecule is held at height $z$ above a metal that fills the side $z<0$. Show that its attraction to the metal is, through order $z^{-4}$,

$$V(z)=-\frac{C_3}{(z-z_{\rm vdW})^3},$$

express $C_3$ and $z_{\rm vdW}$ through the response functions of molecule and metal, and evaluate them for a model of CH$_4$ on Cu(111).

## Premises and conventions

Gaussian units are used, so a polarizability is a volume. The $z$ axis points out of the metal, and $z=0$ is a fixed plane near its surface. Response functions are taken at imaginary frequency $iu$, $u>0$.

1. The molecule is a point with isotropic dipole polarizability $\alpha(iu)>0$ and no permanent dipole. Its charge does not overlap that of the metal.
2. The surface is uniform and isotropic along its plane and produces no static field at the molecule. The bulk has a scalar dielectric function $\epsilon(iu)>1$.
3. The Coulomb interaction is instantaneous. Both systems are in nondegenerate ground states with real wave functions, and their coupling is treated to second order.
4. An external potential $e^{i\mathbf q\cdot\mathbf x+qz}$ induces the potential $-g(q,iu)\,e^{i\mathbf q\cdot\mathbf x-qz}$ outside the metal. This defines $g$.
5. With $g_0$ and $D$ as found in step 3, $|g-g_0(1+2qD)|\le K(u)\,q^2e^{2qb}$ for a fixed length $b$, and $\int_0^\infty\alpha K\,du$ is finite. The molecule is at $z>b$.

## Step 1: energy from the two responses

Let $\mathbf p$ be the molecular dipole operator and $\mathbf F$ the operator of the metal's field at the molecule. The coupling is $-\mathbf p\cdot\mathbf F$. Since $\langle\mathbf p\rangle=\langle\mathbf F\rangle=0$, the first-order energy vanishes, and in second order both systems must be excited. With excitation energies $\hbar\omega_m$ and $\hbar\Omega_n$, and summation over repeated indices $i,j$,

$$V=-\sum_{m,n}\frac{p_i^{0m}p_j^{m0}F_i^{0n}F_j^{n0}}{\hbar(\omega_m+\Omega_n)}.$$

The denominator is separated by

$$\frac1{\omega+\Omega}=\frac2\pi\int_0^\infty\frac{\omega\,\Omega\;du}{(\omega^2+u^2)(\Omega^2+u^2)}.$$

Linear response theory gives

$$\alpha\,\delta_{ij}=\frac2\hbar\sum_m\frac{\omega_m\,p_i^{0m}p_j^{m0}}{\omega_m^2+u^2},\qquad
G_{ij}=\frac2\hbar\sum_n\frac{\Omega_n\,F_i^{0n}F_j^{n0}}{\Omega_n^2+u^2},$$

where $G_{ij}p_j$ is the field that a dipole $\mathbf p$ induces at its own position. Inserting these sums,

$$V=-\frac{\hbar}{2\pi}\int_0^\infty du\;\alpha(iu)\,\mathrm{Tr}\,G(iu).\tag{1}$$

## Step 2: the induced field in terms of $g$

Below a unit charge at $\mathbf r_0=(\mathbf x_0,z_0)$ its potential is

$$\frac1{|\mathbf r-\mathbf r_0|}=\int\frac{d^2q}{2\pi q}\,e^{i\mathbf q\cdot(\mathbf x-\mathbf x_0)+q(z-z_0)}.$$

By the definition of $g$, the induced potential is $-S$, with

$$S=\int\frac{d^2q}{2\pi q}\,g\,e^{i\mathbf q\cdot(\mathbf x-\mathbf x_0)-q(z+z_0)}.$$

For a dipole, the operator $\mathbf p\cdot\nabla_0$ acts on $-S$, and the field is minus the gradient of the result. Hence $G_{ij}=\partial_i\partial_{0j}S$ at $\mathbf r=\mathbf r_0$. In the trace, the in-plane derivatives give $q^2$ and the normal ones give $(-q)(-q)=q^2$. With $d^2q=2\pi q\,dq$,

$$\mathrm{Tr}\,G=2\int_0^\infty q^2g\,e^{-2qz}\,dq,\qquad
V=-\frac\hbar\pi\int_0^\infty du\,\alpha\int_0^\infty dq\,q^2g\,e^{-2qz}.\tag{2}$$

## Step 3: $g$ to first order in $q$

Take $x$ along $\mathbf q$ and omit the factor $e^{iqx}$. Outside the surface region $\phi=e^{qz}-g\,e^{-qz}$; in the bulk $\phi=t\,e^{qz}$. Let superscripts $\pm$ denote these two forms continued to $z=0$. The Feibelman parameters are the centroids

$$d_\perp=\frac{\int z\,\rho\,dz}{\int\rho\,dz},\qquad
d_\parallel=\frac{\int z\,\partial_zD_x\,dz}{\int\partial_zD_x\,dz},$$

evaluated at $q\to0$, where $\rho$ is the induced charge density and $\mathbf D$ the displacement field. By in-plane isotropy, normal and tangential fields do not mix in this limit.

**Jump of the potential.** At leading order $\partial_zE_z=4\pi\rho$. Let $E_z^{\rm step}$ equal $E_z^-$ for $z<0$ and $E_z^+$ for $z>0$. Integration by parts gives

$$\phi^+-\phi^-=-\int(E_z-E_z^{\rm step})\,dz=\int z\,\partial_zE_z\,dz=d_\perp(E_z^+-E_z^-).$$

**Jump of the normal displacement.** From $\partial_zD_z=-iqD_x$, the same integration by parts gives

$$D_z^+-D_z^-=iq\,d_\parallel(D_x^+-D_x^-)=q^2d_\parallel(1-\epsilon)\,t,$$

because $E_x=-iq\phi$, $D_x^+=E_x$, $D_x^-=\epsilon E_x$, and $\phi=t$ suffices at this order.

Now insert $\phi^+=1-g$, $\phi^-=t$, $E_z^+=D_z^+=-q(1+g)$, $E_z^-=-qt$ and $D_z^-=-\epsilon qt$:

$$1-g-t=-q\,d_\perp(1+g-t),\qquad 1+g=t\,[\epsilon+q\,d_\parallel(\epsilon-1)].$$

In the first equation, the right side already carries a factor $q$, so $1+g=\epsilon t$ may be used there. This gives $1-g=t\,[1-q\,d_\perp(\epsilon-1)]$. Eliminating $t$,

$$g=\frac{(\epsilon-1)\,[1+q(d_\perp+d_\parallel)]}{\epsilon+1-(\epsilon-1)\,q\,(d_\perp-d_\parallel)}.$$

Let $g_0=(\epsilon-1)/(\epsilon+1)$. The relative coefficient of $q$ is $d_\perp(1+g_0)+d_\parallel(1-g_0)$. Since $1+g_0=2\epsilon/(\epsilon+1)$ and $1-g_0=2/(\epsilon+1)$,

$$g=g_0\,(1+2qD)+O(q^2),\qquad D(iu)=\frac{\epsilon\,d_\perp+d_\parallel}{\epsilon+1}.\tag{3}$$

## Step 4: the reference plane

With $\int_0^\infty q^ne^{-2qz}dq=n!/(2z)^{n+1}$,

$$\int_0^\infty q^2g_0(1+2qD)\,e^{-2qz}\,dq=\frac{g_0}{4z^3}\left(1+\frac{3D}{z}\right).$$

By premise 5, the remainder changes $V$ by at most $\dfrac{3\hbar}{4\pi(z-b)^5}\displaystyle\int_0^\infty\alpha K\,du$, which is of order $z^{-5}$. Therefore

$$V=-\frac{C_3}{z^3}\left(1+\frac{3z_{\rm vdW}}{z}\right)+O(z^{-5}),\tag{4}$$

$$\boxed{C_3=\frac{\hbar}{4\pi}\int_0^\infty\alpha\,\frac{\epsilon-1}{\epsilon+1}\,du,\qquad
z_{\rm vdW}=\frac{\hbar}{4\pi C_3}\int_0^\infty\alpha\,\frac{\epsilon-1}{\epsilon+1}\,\frac{\epsilon\,d_\perp+d_\parallel}{\epsilon+1}\,du}$$

Since $(z-z_{\rm vdW})^{-3}=z^{-3}(1+3z_{\rm vdW}/z)+O(z^{-5})$, equation (4) is the required form through order $z^{-4}$.

The weight $\alpha g_0$ is positive, and division by $C_3$ normalizes it, so $z_{\rm vdW}$ is a frequency average of $D$. At each frequency, $D$ is itself an average of $d_\perp$ and $d_\parallel$ with weights $\epsilon/(\epsilon+1)$ and $1/(\epsilon+1)$. If the origin is moved outward by $a$, then $z$, $d_\perp$, $d_\parallel$ and hence $z_{\rm vdW}$ all decrease by $a$. The distance $z-z_{\rm vdW}$ does not depend on the choice of origin.

## Step 5: model of CH$_4$ on Cu(111)

The premises above are taken to hold, with these assumed response functions:

$$\alpha=\frac{\alpha_0\,\omega_a^2}{\omega_a^2+u^2},\qquad \epsilon=1+\frac{\omega_p^2}{u^2},\qquad d_\perp=d_0,\qquad d_\parallel=0.$$

The assumed parameters are $\alpha_0=$ 2.5 Å$^3$, $\hbar\omega_a=$ 15 eV, $\hbar\omega_p=$ 11 eV and $d_0=$ 0.5 Å.

With $\omega_s=\omega_p/\sqrt2$,

$$g_0=\frac{\omega_s^2}{\omega_s^2+u^2},\qquad D=\frac{d_0}{2}\left(1+\frac{\omega_s^2}{\omega_s^2+u^2}\right).$$

The integral of step 1 gives

$$J=\int_0^\infty\frac{du}{(\omega_a^2+u^2)(\omega_s^2+u^2)}=\frac{\pi}{2\omega_a\omega_s(\omega_a+\omega_s)},$$

and the integral with the second factor squared is

$$-\frac1{2\omega_s}\frac{\partial J}{\partial\omega_s}=\frac{\pi(\omega_a+2\omega_s)}{4\omega_a\omega_s^3(\omega_a+\omega_s)^2}.$$

Hence

$$C_3=\frac{\hbar\,\alpha_0\,\omega_a\omega_s}{8(\omega_a+\omega_s)},\qquad
z_{\rm vdW}=\frac{d_0}{2}\left[1+\frac{\omega_a+2\omega_s}{2(\omega_a+\omega_s)}\right]=d_0\,\frac{3\omega_a+4\omega_s}{4(\omega_a+\omega_s)}.$$

Numerically, $\hbar\omega_s=$ 7.78 eV, $C_3=$ 1.60 eV Å$^3$ and $z_{\rm vdW}=$ 0.418 Å.

At the given height $z=$ 6 Å the energies are:

| Expression | $V$ (meV) |
|---|---|
| $-C_3/z^3$ | −7.41 |
| $-(C_3/z^3)(1+3z_{\rm vdW}/z)$ | −8.96 |
| $-C_3/(z-z_{\rm vdW})^3$ | −9.20 |

The outward shift of the reference plane strengthens the attraction in this model. The last two rows differ by terms of order $z^{-5}$ and higher, which the first-order expansion of $g$ does not determine.